# The Pauli-Jordan function and microcausality

## Conventions

A real scalar field $\phi$ in unbounded three-dimensional space has the Lagrangian density

$$\mathcal L=\tfrac12\left[(\partial_t\phi)^2-(\nabla\phi)^2-m^2\phi^2\right],\qquad m>0 .$$

It obeys the free Klein-Gordon equation $(\Box+m^2)\phi=0$, with $\Box=\partial_t^2-\nabla^2$. Problems 1 to 6 use $\hbar=c=1$, so that time is a length and $m$ is an inverse length.

An event is $x=(t,\mathbf r)$, with $r=|\mathbf r|$ and $x^2=t^2-r^2$. The surface $x^2=0$ is the light cone. A separation is spacelike if $x^2<0$ and timelike if $x^2>0$, and in the timelike case we write $s=\sqrt{t^2-r^2}$. For a wave vector $\mathbf k$ of length $k$, we set $\omega=\sqrt{k^2+m^2}$ and $k\cdot x=\omega t-\mathbf k\cdot\mathbf r$.

The spatial Fourier transform is $\tilde g(\mathbf k)=\int d^3r\,e^{-i\mathbf k\cdot\mathbf r}g(\mathbf r)$, and integrals over all wave vectors are understood as distributions. The unit step is $\theta$, the Bessel functions are $J_0$ and $J_1$, and the modified Bessel functions of the second kind are $K_0$ and $K_1$.

## Problem 1. The commutator as a sum over modes

The quantised field is

$$\phi(x)=\int\frac{d^3k}{(2\pi)^3\sqrt{2\omega}}\left(a_{\mathbf k}e^{-ik\cdot x}+a^\dagger_{\mathbf k}e^{ik\cdot x}\right),$$

with $[a_{\mathbf k},a^\dagger_{\mathbf k'}]=(2\pi)^3\delta^3(\mathbf k-\mathbf k')$ and $[a_{\mathbf k},a_{\mathbf k'}]=0$. The Pauli-Jordan function $\Delta$ is defined by $[\phi(x),\phi(y)]=i\Delta(x-y)$. Find $\Delta$ and its spatial Fourier transform.

**Solution.** The two terms that pair an annihilation operator with a creation operator contribute with opposite signs. In each, the delta function removes one integration, leaving

$$\Delta(x)=-i\int\frac{d^3k}{(2\pi)^3\,2\omega}\left(e^{-ik\cdot x}-e^{ik\cdot x}\right). \tag{1}$$

No operator remains on the right, so the commutator has the same expectation value in every state.

Replace $\mathbf k$ by $-\mathbf k$ in the second term. Both terms then contain $e^{i\mathbf k\cdot\mathbf r}$, and their time factors combine to $-2i\sin\omega t$:

$$\Delta(t,\mathbf r)=-\int\frac{d^3k}{(2\pi)^3}\,e^{i\mathbf k\cdot\mathbf r}\,\frac{\sin\omega t}{\omega},\qquad \tilde\Delta(t,\mathbf k)=-\frac{\sin\omega t}{\omega}. \tag{2}$$

Hence $\Delta$ is real, spherically symmetric and odd in $t$.

## Problem 2. Initial values and the impulse response

Find $\Delta$ and $\partial_t\Delta$ at $t=0$. Then construct the retarded Green function $G_R$, the impulse response that vanishes for $t<0$ and satisfies

$$(\Box+m^2)G_R=\delta(t)\,\delta^3(\mathbf r).$$

**Solution.** In Fourier space the operator $\Box+m^2$ becomes $\partial_t^2+\omega^2$, which annihilates $\sin\omega t$. Thus $\Delta$ solves the free Klein-Gordon equation. At $t=0$, equation (2) gives $\tilde\Delta=0$ and $\partial_t\tilde\Delta=-1$. Since 1 is the transform of $\delta^3(\mathbf r)$,

$$\Delta(0,\mathbf r)=0,\qquad \partial_t\Delta(t,\mathbf r)\big|_{t=0}=-\delta^3(\mathbf r). \tag{3}$$

Differentiating $i\Delta(x-y)$ with respect to the time of $y$ reverses the sign of the derivative. Equation (3) therefore yields the canonical commutator $[\phi(t,\mathbf r),\partial_t\phi(t,\mathbf r')]=i\delta^3(\mathbf r-\mathbf r')$.

Now take $g(t)=\theta(t)\sin(\omega t)/\omega$. This function is continuous, and its slope jumps from 0 to 1 at $t=0$, so $g''+\omega^2g=\delta(t)$. Any other solution that vanishes for $t<0$ differs from $g$ by a free oscillation with zero initial data, which is zero. So $g$ is the transform of $G_R$, and comparison with (2) gives

$$G_R(x)=-\theta(t)\,\Delta(x). \tag{4}$$

## Problem 3. An integral over a finite interval

For $t>0$, prove that

$$\frac{\sin\omega t}{\omega}=\frac12\int_{-t}^{t}dz\;e^{-ikz}\,J_0\!\left(m\sqrt{t^2-z^2}\right). \tag{5}$$

**Solution.** Introduce the auxiliary vector $\mathbf q=(m,0,k)$, whose length is $\omega$. We average $e^{-it\,\mathbf q\cdot\mathbf e}$ over all directions of a unit vector $\mathbf e$ in two ways.

With the polar axis along $\mathbf q$, the average is

$$\frac12\int_{-1}^{1}dw\,e^{-i\omega tw}=\frac{\sin\omega t}{\omega t}.$$

With the polar axis along the third coordinate, polar angle $\beta$ and azimuth $\psi$, we have $\mathbf q\cdot\mathbf e=m\sin\beta\cos\psi+k\cos\beta$. Bessel's integral states that the average of $e^{-ib\cos\psi}$ over $\psi$ is $J_0(b)$. The same average over directions is therefore

$$\frac12\int_0^\pi d\beta\,\sin\beta\;e^{-ikt\cos\beta}\,J_0(mt\sin\beta).$$

Equate the two expressions, multiply by $t$ and substitute $z=t\cos\beta$. The result is (5).

## Problem 4. The closed form

For $t>0$, define

$$F(t,z)=\tfrac12\,\theta(t-|z|)\,J_0\!\left(m\sqrt{t^2-z^2}\right).$$

Show that $\Delta=\partial_rF(t,r)/(2\pi r)$, and evaluate $\Delta$ for both signs of $t$.

**Solution.** Integration over angles reduces the transform of a spherically symmetric function $g$ to $(4\pi/k)\int_0^\infty r\sin(kr)\,g(r)\,dr$. Insert the proposed expression and integrate by parts:

$$\frac2k\int_0^\infty\sin(kr)\,\partial_rF\,dr=-2\int_0^\infty\cos(kr)\,F\,dr=-\frac{\sin\omega t}{\omega}.$$

The boundary terms vanish because the sine is zero at the origin and $F$ is zero for $r>t$. The last step uses (5) and the evenness of $F$ in $z$. The transform agrees with (2), so the proposed expression is $\Delta$.

The derivative $\partial_rF$ has two parts. The step gives $-\tfrac12\delta(t-r)$, because $J_0(0)=1$. The Bessel function gives $mrJ_1(ms)/(2s)$ for $r<t$, because $J_0'=-J_1$ and $\partial_rs=-r/s$. Therefore

$$\Delta=-\frac{\delta(t-r)}{4\pi r}+\theta(t-r)\,\frac{mJ_1(ms)}{4\pi s},\qquad t>0. \tag{6}$$

For $t>0$ we have $\delta(x^2)=\delta(t-r)/(2r)$. Oddness in $t$ then extends (6) to negative times:

$$\boxed{\;\Delta(x)=-\frac{\operatorname{sgn}t}{2\pi}\left[\delta(x^2)-\theta(x^2)\,\frac{mJ_1(ms)}{2s}\right]\;} \tag{7}$$

By (4), the impulse response is

$$G_R=\theta(t)\left[\frac{\delta(t-r)}{4\pi r}-\theta(t-r)\,\frac{mJ_1(ms)}{4\pi s}\right]. \tag{8}$$

It consists of a sharp front on the light cone, independent of $m$, and an oscillating tail inside the cone. Since $J_1(u)/u\to\tfrac12$ as $u\to0$, the tail starts at the finite value $-m^2/(8\pi)$.

## Problem 5. Microcausality

(a) Show that fields at spacelike separation commute. (b) Show that a source cannot change the field outside its future light cone. (c) Decide whether the equal-time vacuum correlation also vanishes at $r>0$.

**Solution.** (a) For $x^2<0$, both $\delta(x^2)$ and $\theta(x^2)$ in (7) are zero. Hence

$$[\phi(x),\phi(y)]=0\qquad\text{for }(x-y)^2<0. \tag{9}$$

This property is called microcausality. The spacelike region is open, so all derivatives of $\Delta$ vanish there as well. By the product rule for commutators, polynomials in the field and its derivatives, with the fields averaged over two mutually spacelike regions, also commute.

(b) Add a term $j\phi$ to $\mathcal L$, where $j(x)$ is a prescribed real source that is zero before some initial time. The field equation becomes $(\Box+m^2)\phi=j$. Its solution is the free field present before the source acts, plus the driven part

$$\phi_j(x)=\int d^4y\;G_R(x-y)\,j(y). \tag{10}$$

By (8), the source at $y$ contributes nothing unless $x$ lies on or inside the future light cone of $y$. This holds for every initial state and every source waveform.

(c) The vacuum satisfies $a_{\mathbf k}|0\rangle=0$. The mode expansion then gives

$$C(r)=\langle0|\phi(0,\mathbf r)\phi(0,\mathbf 0)|0\rangle=\int\frac{d^3k}{(2\pi)^3}\frac{e^{i\mathbf k\cdot\mathbf r}}{2\omega}=-\frac{1}{4\pi^2r}\,\partial_r\int_0^\infty\frac{\cos kr}{\omega}\,dk .$$

For $r>0$ the last integral is Basset's integral, equal to $K_0(mr)$. With $K_0'=-K_1$,

$$C(r)=\frac{mK_1(mr)}{4\pi^2r}>0. \tag{11}$$

The opposite operator order gives the same value, and the two cancel in the commutator. Vacuum fluctuations are thus correlated at separations across which, by (b), a source sends no signal.

## Problem 6. The step response

A point source is switched on and held: $j=j_0\,\theta(t)\,\delta^3(\mathbf r)$. Find the driven field at distance $r>0$, its first two extrema behind the front, and its final value.

**Solution.** Equation (10) gives $\phi_j=j_0\int_0^tG_R(\tau,\mathbf r)\,d\tau$. Write this as $\phi_j=j_0S/(4\pi r)$, which defines the normalised step response $S$, and set $\mu=mr$.

For $t<r$, $S=0$. For $t>r$, the front in (8) contributes 1. In the tail, substitute $u=m\sqrt{\tau^2-r^2}$, so that $d\tau/\sqrt{\tau^2-r^2}=du/\sqrt{u^2+\mu^2}$. Then

$$S=1-\mu\int_0^{ms}\frac{J_1(u)}{\sqrt{u^2+\mu^2}}\,du,\qquad t>r. \tag{12}$$

The response jumps to 1 at the front and then falls, because $J_1$ is positive up to its first positive zero $u_1$. It has a minimum at $ms=u_1$ and a maximum at the second zero, $ms=u_2$. These occur at

$$t_i=\sqrt{r^2+(u_i/m)^2},\qquad i=1,2, \tag{13}$$

where $u_1$ = 3.832 and $u_2$ = 7.016.

For the final value, take the Laplace transform in time with variable $p>0$. It turns $\sin(\omega t)/\omega$ into $1/(k^2+m^2+p^2)$. The radial transform of Problem 4 maps $e^{-\kappa r}/(4\pi r)$ to $1/(k^2+\kappa^2)$ for $\kappa>0$, so

$$\int_0^\infty e^{-p\tau}G_R(\tau,\mathbf r)\,d\tau=\frac{e^{-r\sqrt{m^2+p^2}}}{4\pi r}.$$

Since $J_1(u)=O(u^{-1/2})$ at large $u$, the tail of $G_R$ is $O(\tau^{-3/2})$ and absolutely integrable. Dominated convergence permits the limit $p\to0$, which gives

$$S(\infty)=e^{-\mu}. \tag{14}$$

The mass therefore reduces the final value by the factor $e^{-mr}$, while leaving the arrival time and the height of the front unchanged.

## Problem 7. Gapped magnons in a model antiferromagnet

We now use SI units. In a model easy-axis antiferromagnet, the Néel vector is the unit vector along the difference of the two sublattice magnetisations. Its two small deflections from the easy axis are taken to be independent fields. Each deflection $n$, in radians, has the Lagrangian density

$$\mathcal L=\frac A2\left[\frac{(\partial_tn)^2}{v^2}-(\nabla n)^2-m^2n^2\right]+fn,\qquad m=\frac{E_g}{\hbar v}. \tag{15}$$

Here $A$ is the stiffness, $v$ the spin-wave velocity, $E_g$ the magnon gap and $f$ an applied torque density. The premises are an unbounded continuum with all wave vectors admitted, an isotropic velocity, no damping and no terms beyond those in (15). All results below belong to this model.

The assumed parameters are $E_g$ = 1 meV, $v$ = 10000 m/s and $A$ = 1 × 10⁻¹¹ J/m. A detector sits at $r$ = 20 nm from the origin.

(a) Find the commutator of the deflections at the detector and at the origin, for delays of 1 ps and 3 ps. (b) Find their equal-time ground-state correlation. (c) Find the detector's response to $f=f_0\,\theta(t)\,\delta^3(\mathbf r)$, with a torque $f_0$ = 10 meV per radian.

**Solution.** Use $vt$ as the time coordinate and set

$$\phi=\sqrt{\frac{A}{\hbar v}}\;n,\qquad j=\frac{f}{\sqrt{A\hbar v}}.$$

The action of (15), divided by $\hbar$, becomes the action of the driven Klein-Gordon field of Problem 5. The earlier results carry over with $v$ in place of $c$, and now $s=\sqrt{v^2t^2-r^2}$. The magnon energy is $\hbar v\omega=\sqrt{E_g^2+(\hbar vk)^2}$. The gap frequency $E_g/(2\pi\hbar)$ is 242 GHz, the length $1/m$ is 6.58 nm, and $\mu$ = 3.04.

(a) Rescaling the commutator gives

$$[n(t,\mathbf r),n(0,\mathbf 0)]=i\,\frac{\hbar v}{A}\,\Delta(vt,\mathbf r). \tag{16}$$

It vanishes for $r>v|t|$, outside the spin-wave cone. The front reaches the detector at $r/v$ = 2 ps, so at a delay of 1 ps the commutator is zero.

At 3 ps the detector is inside the cone, with $s$ = 22.4 nm. By (6), the commutator is $i$ times

$$\frac{\hbar v}{A}\,\frac{mJ_1(ms)}{4\pi s},$$

and this factor equals 1.03 × 10⁻⁵.

(b) By (11), the correlation is $(\hbar v/A)\,C(r)$ = 7.78 × 10⁻⁷ rad². It is positive although the two deflections commute at equal times.

(c) Equations (10) and (12) give

$$\langle n(t,\mathbf r)\rangle=\frac{f_0}{4\pi Ar}\,S \tag{17}$$

for a magnet initially in its ground state. The extrema follow from (13) with $vt_i$ in place of $t_i$, and the final value from (14).

| Stage | Time (ps) | $S$ | Mean deflection (rad) |
|---|---|---|---|
| Before the front | below 2 | 0 | 0 |
| Just behind the front | 2 | 1 | 6.37 × 10⁻⁴ |
| First minimum | 3.22 | −0.186 | −1.18 × 10⁻⁴ |
| Following maximum | 5.03 | 0.163 | 1.04 × 10⁻⁴ |
| Final value | $\infty$ | 0.0479 | 3.05 × 10⁻⁵ |

The mean deflection at the detector stays zero for 2 ps, a delay set by the distance and the spin-wave velocity. It then jumps to 20.9 times its final value, swings through zero to a negative minimum, and settles with decaying oscillations to the static value $f_0e^{-mr}/(4\pi Ar)$.